Appendix. Thickness of the thermophoretic particle-free layer over a heated wafer

Premises and notation

A gas flows steadily downward onto a horizontal wafer, treated as an infinite plane at y = 0. The height y and vertical velocities count positive upward, and r is the distance from the flow axis. The wafer is at temperature T_w and the incoming gas at T_∞, with ΔT = T_w − T_∞ > 0.

The flow is laminar, axisymmetric and incompressible, without slip at the wafer and without viscous heating. The density ρ, viscosity μ, kinematic viscosity ν = μ/ρ and thermal conductivity k are constants, evaluated at the pressure p and the mean temperature T₀ = (T_w + T_∞)/2. The particles are identical spheres, too dilute to affect the gas or one another, and are acted on by drag, thermophoresis and gravity. Brownian motion is left out except in Problem 7 and its application.

Problem 1. The flow near the wafer

Far from the wafer the radial velocity is u = ar, which defines the strain rate a. Find the vertical velocity w close to the wafer.

Solution. Introduce the viscous length δ = (ν/a)^(1/2) and the scaled height η = y/δ. The field

u = a r f′(η),  w = −2(aν)^(1/2) f(η)

satisfies the continuity equation (1/r)∂(ru)/∂r + ∂w/∂y = 0 for any f. Since w does not depend on r, the vertical momentum equation makes the vertical pressure gradient independent of r. The radial pressure gradient therefore has its outer value, −ρa²r, at every height. The radial Navier–Stokes equation becomes

f‴ + 2ff″ − f′² + 1 = 0,  f(0) = f′(0) = 0,  f′(∞) = 1.  (1)

Write s = f″(0). At the wall, (1) gives f‴(0) = −1. Differentiating (1) gives f⁗ + 2ff‴ = 0, whose first integral is

f‴ = −exp(−2H),  H(η) = ∫₀^η f(η′) dη′.  (2)

Near the wall H = sη³/6 + …, so f‴ = −1 + O(η³), and three integrations give

f = sη²/2 − η³/6 + O(η⁶).  (3)

For η ≪ 1 the first term yields

w = −By²,  u = Bry,  B = s a^(3/2) ν^(−1/2).  (4)

Problem 2. The wall constant

Derive two integral conditions on H and use them to evaluate s.

Solution. Integrate (2) from the wall to infinity, where f″ vanishes. Then multiply (2) by η and integrate by parts, using f′(∞) = 1. The results are

∫₀^∞ exp(−2H) dη = s,  ∫₀^∞ η exp(−2H) dη = 1.  (5)

To evaluate them, approximate the radial profile by f′ = 1 − exp(−P), where P is the quartic that reproduces the derivative of (3) through order η⁴:

P = sη + (s² − 1)η²/2 + (s³/3 − s/2)η³ + (s⁴/4 − s²/2 + 1/8)η⁴.

Two integrations of f′ from the wall give H, and the first condition in (5) becomes an equation for s. Its numerical solution is

s = 1.312,  so that  B = 1.312 a^(3/2) ν^(−1/2).

The second integral, which was not used in finding s, comes out as 0.9998, against the required 1. The numerical work below uses this profile.

Problem 3. The heat flux

Find the conductive heat flux as a function of height for an ideal monatomic gas of atomic mass m.

Solution. With T depending on y alone, the energy equation is w dT/dy = (ν/Pr) d²T/dy², where Pr = μc_p/k is the Prandtl number. In terms of η it reads T″ + 2Pr f T′ = 0, so T′ is proportional to exp(−2Pr H). Requiring the total temperature drop to be ΔT gives the upward flux

q(y) = q₀ exp(−2Pr H),  q₀ = kΔT/(Jδ),  J = ∫₀^∞ exp(−2Pr H) dη.  (6)

For a monatomic gas c_p = 5k_B/(2m), where k_B is Boltzmann's constant, and the first Chapman–Enskog approximation gives k = 15k_Bμ/(4m). Hence Pr = 2/3, for which J = 1.53. Near the wall

q/q₀ = 1 − Pr s η³/3 + …,  (7)

so the flux is uniform through second order in the height.

Problem 4. The drift of a particle

Find the thermophoretic and settling speeds of a sphere of radius R and density ρ_p in the free-molecular regime.

Solution. Let c̄ = (8k_BT₀/(πm))^(1/2) be the mean molecular speed, and define the mean free path as λ = 2ν/c̄. Assume that R ≪ λ, that the sphere is many mean free paths from the wall, and that it moves through the gas at a speed far below c̄. The sphere is at the local gas temperature; it re-emits a fraction φ of the incident atoms diffusely at that temperature and reflects the rest specularly. Under these conditions Epstein's friction coefficient and Waldmann's thermophoretic force are

ζ = (4π/3) R² ρ c̄ C,  F_th = (32/15) R² q/c̄,

with C = 1 + πφ/8. The force points along the heat flux, away from the wafer.

The particle velocity relaxes in the time τ = 4πR³ρ_p/(3ζ). For aτ ≪ 1 we drop inertia, so that the velocity relative to the gas is the force divided by ζ. Using ρc̄² = 8p/π and (6), the upward thermophoretic speed near the wall is

v_th = q₀/(5pC) = [3/(4CJ)] (aν)^(1/2) ΔT/T₀.  (8)

It does not depend on R. Weight minus buoyancy, with gravitational acceleration g, gives the downward settling speed

v_s = (ρ_p − ρ) g R/(ρ c̄ C).  (9)

Problem 5. The particle-free layer

Take the net upward drift V = v_th − v_s as uniform and the gas velocity as in (4). Find how close to the wafer a particle arriving from above can come.

Solution. The height obeys

dy/dt = V − By².

If V < 0, the particle descends at least at the speed |V| and lands in a finite time. If V = 0, a particle starting at y₀ follows y = y₀/(1 + By₀t) and comes arbitrarily close. If v_th > v_s, the vertical velocity vanishes at

y* = ((v_th − v_s)/B)^(1/2).  (10)

With γ = By*, separation of variables gives

y(t) = y* (y₀ + y* tanh γt)/(y* + y₀ tanh γt),

and therefore

y − y* = y* (y₀ − y*)(1 − tanh γt)/(y* + y₀ tanh γt).

This difference keeps its initial sign and decays as exp(−2γt) at long times. A particle that starts above y* stays above it, while the radial flow dr/dt = Bry carries it outward. The layer 0 < y < y* thus receives no particles from the incoming gas.

Inserting (4) and (8) into (10) gives the thickness in units of the viscous length:

η* = y*/δ = [3(ΔT − ΔT_c)/(4CJsT₀)]^(1/2),  ΔT_c = 4CJT₀v_s/(3(aν)^(1/2)).  (11)

Here ΔT_c is the temperature difference at which v_th = v_s.

Problem 6. The range of the near-wall form

Find the leading corrections to (10) from the full gas velocity and from the variation of the heat flux.

Solution. By (2), f‴ is negative, so f < sη²/2 for η > 0 and the gas descends more slowly than By². For a uniform drift the particle velocity at y* then points upward, and y* is a lower bound on the thickness.

With both height dependences kept, the vertical velocity vanishes at the height y_e that solves

2(aν)^(1/2) f(η) = v_th exp(−2Pr H) − v_s.  (12)

Divide by s(aν)^(1/2) and expand with (3) and (7):

η² [1 − η/(3s) + …] = η*² [1 − ε(η/η*)³ + …],  ε = (v_th/V) Pr s η*³/3.

Taking the square root and iterating once gives, for small η* at fixed v_th/V,

y_e = y* [1 + η*/(6s) + O(η*²)].  (13)

The variation of the heat flux, taken by itself, lowers y_e by the fraction ε/2 to leading order. Equation (10) therefore applies when η* ≪ 1, which places the layer well inside the viscous layer, and ε ≪ 1, which makes the drift locally uniform.

Problem 7. The sharpness of the edge

Give the particles the Einstein diffusivity D = k_BT₀/ζ, keep the velocities of Problem 5, and let the wafer absorb particles. Find the width of the edge of the layer.

Solution. Since V is uniform, the particle velocity field is free of divergence. A steady concentration n(y), zero at the wafer and constant far above it, obeys

D d²n/dy² = (V − By²) dn/dy.

One integration, with x = y/y*, gives

dn/dy ∝ exp[Φ(3x − x³)/2],  Φ = 2Vy*/(3D).  (14)

The gradient peaks at y*, and its value at the wafer is exp(−Φ) times the peak value. Because (3x − x³)/2 = 1 − 3(x − 1)²/2 − (x − 1)³/2, the peak for Φ ≫ 1 is a Gaussian of standard deviation

σ = y*/(3Φ)^(1/2).  (15)

As Φ grows, the concentration tends to a step at y*, which is the result for non-diffusing particles.

Problem 8. Titania particles in helium

Find the particle-free layer for titania particles of diameter 80 nm in helium at p = 20000 Pa, with T_w = 320 K, T_∞ = 300 K, a = 10 s⁻¹ and g = 9.81 m/s². Model helium as an ideal monatomic gas of mass 4.003 amu with an assumed viscosity of 2.0 × 10⁻⁵ Pa s. Model the particles as spheres with an assumed density of 4000 kg/m³ and an assumed diffuse fraction φ = 1. Check the premises, and repeat the calculation for ΔT = 2 K at the same T₀.

Solution. All the following values belong to this model. At T₀ = 310 K the gas has

ρ = 0.0311 kg/m³,  ν = 6.44 cm²/s,  c̄ = 1.28 km/s,  k = 0.156 W/(m K).

Equations (4) and (6) give

δ = 8.02 mm,  B = 1.63 mm⁻¹ s⁻¹,  q₀ = 254 W/m².

With C = 1.39, equations (8) and (9) give v_th = 1.82 mm/s and v_s = 0.0283 mm/s. Thermophoresis exceeds settling, the threshold being ΔT_c = 0.31 K. The thickness of the particle-free layer is, from (10),

y* = 1.05 mm,

and particles approach this height with the time constant 1/(2γ) = 0.292 s.

The premises of Problem 4 are met: R/λ = 0.040, λ/y* = 9.6 × 10⁻⁴, v_th/c̄ = 1.4 × 10⁻⁶ and aτ = 2.9 × 10⁻⁵ are all small. So are the parameters of Problem 6, η* = 0.130 and ε = 6.6 × 10⁻⁴. Equation (13) puts y_e above y* by 1.7 %, and the numerical root of (12) is y_e = 1.06 mm.

The diffusivity is D = 1.15 × 10⁻⁸ m²/s, so Φ = 109. By (15) the edge has the width σ = 58 μm, less than a tenth of y*.

For ΔT = 2 K, equation (11) gives y* = 0.307 mm, but Φ falls to 2.7. By (14) the concentration gradient at the wafer is then 6.5 % of its peak value, so particles diffuse across the layer although v_th > v_s. At ΔT = 20 K the conditions η* ≪ 1, ε ≪ 1 and Φ ≫ 1 hold together, and the model wafer is covered by a sharply bounded particle-free layer 1.05 mm thick.